# Finding near-coincident supercells of two lattices and ranking them by Green strain: a numerical check

```python
"""Complete search for near-coincident supercells of two plane lattices.

Result under test: every film supercell B N (N integer, det N = n <= nmax) and
substrate supercell A M whose Green strain E = (F^T F - 1)/2, with
F = A M (B N)^-1, has Frobenius norm <= tol is found by reducing B N and
looking for substrate vectors in two length windows. Classes of T = M N^-1
under the symmetries of both nets, with larger repeats removed, are listed once.
A, B: primitive vectors as columns (nm); m = det M; n = det N.
"""
import math
from itertools import product
import numpy as np
from scipy.integrate import quad
from scipy.linalg import polar
from scipy.optimize import brentq, minimize_scalar

I2 = np.eye(2)


def idet(X):
    return int(X[0, 0] * X[1, 1] - X[0, 1] * X[1, 0])


def adjugate(X):
    return np.array([[X[1, 1], -X[0, 1]], [-X[1, 0], X[0, 0]]])


def sublattices(n):
    """One Hermite basis (columns) for each sublattice of index n."""
    return [np.array([[n // d, 0], [b, d]])
            for d in range(1, n + 1) if n % d == 0 for b in range(d)]


def reduce_basis(N, B, acute=False):
    """Lagrange reduction; right-handed, or with an acute angle if asked."""
    a, b = N[:, 0].copy(), N[:, 1].copy()
    while True:
        va, vb = B @ a, B @ b
        if va @ va > vb @ vb + 1e-12:
            a, b, va, vb = b, a, vb, va
        x = va @ vb / (va @ va)
        if abs(x) <= 0.5 + 1e-9:
            break
        b = b - int(round(x)) * a
    R = np.column_stack([a, b])
    flip = (x < -1e-12) if acute else (idet(R) < 0)
    if flip:
        R[:, 1] *= -1
    return R


def green(F):
    return 0.5 * (np.swapaxes(F, -1, -2) @ F - I2)


def fro(X):
    return np.sqrt((X ** 2).sum(axis=(-1, -2)))


def mapping(A, M, B, N):
    return A @ M @ np.linalg.inv(B @ N)


def search(A, B, nmax, tol):
    """All (M, N), one N per film sublattice, det M > 0, |E| <= tol."""
    shortest = np.linalg.norm(B, axis=0).min()
    longest = 2 * nmax * np.linalg.det(B) / (math.sqrt(3) * shortest)
    longest *= math.sqrt(1 + 2 * tol)
    reach = int(longest * np.linalg.norm(np.linalg.inv(A), axis=1).max()) + 1
    r = np.arange(-reach, reach + 1)
    pts = np.array(np.meshgrid(r, r)).reshape(2, -1).T
    vec = pts @ A.T
    len2 = (vec ** 2).sum(axis=1)
    order = np.argsort(len2)
    pts, vec, len2 = pts[order], vec[order], len2[order]
    hits = []
    for n in range(1, nmax + 1):
        for H in sublattices(n):
            N = reduce_basis(H, B)
            S = B @ N
            win = []
            for L in (S ** 2).sum(axis=0):
                lo, hi = np.searchsorted(
                    len2, [L * (1 - 2 * tol) - 1e-12, L * (1 + 2 * tol) + 1e-12])
                win.append((lo, hi))
            (l1, h1), (l2, h2) = win
            if h1 == l1 or h2 == l2:
                continue
            V = np.empty((h1 - l1, h2 - l2, 2, 2))
            V[..., 0] = vec[l1:h1][:, None, :]
            V[..., 1] = vec[l2:h2][None, :, :]
            F = V @ np.linalg.inv(S)
            size = fro(green(F))
            detF = F[..., 0, 0] * F[..., 1, 1] - F[..., 0, 1] * F[..., 1, 0]
            for p, q in np.argwhere((size <= tol) & (detF > 0)):
                hits.append((np.column_stack([pts[l1 + p], pts[l2 + q]]), N))
    return hits


def repeat_index(M, N):
    """Index of the supercell in the smallest coincident cell (1: primitive)."""
    W = np.vstack([M, N])
    g = 0
    for i in range(4):
        for j in range(i):
            g = math.gcd(g, abs(int(W[i, 0] * W[j, 1] - W[i, 1] * W[j, 0])))
    return g


def symmetries(A):
    """Integer matrices that keep the metric of a reduced basis."""
    G = A.T @ A
    mats = [np.array(t).reshape(2, 2) for t in product((-1, 0, 1), repeat=4)]
    return np.array([P for P in mats if np.allclose(P.T @ G @ P, G, atol=1e-10)])


def scaled_map(M, N):
    return M @ adjugate(N) * (1 if idet(N) > 0 else -1)


def orbit(K, PA, QB):
    return np.einsum('pij,jk,qkl->pqil', PA, K, QB).reshape(len(PA), len(QB), 4)


def label(M, N, PA, QB):
    members = orbit(scaled_map(M, N), PA, QB).reshape(-1, 4).tolist()
    return abs(idet(N)), min(map(tuple, members))


def folded_twist(F):
    """Twist in degrees, folded for a square net under a hexagonal net."""
    t = math.degrees(math.atan2(F[1, 0] - F[0, 1], F[0, 0] + F[1, 1])) % 30
    return min(t, 30 - t)


def domain_count(M, N, PA, QB):
    rows = orbit(scaled_map(M, N), PA, QB).tolist()
    return len({min(map(tuple, row)) for row in rows})


# ---------- inputs: rough typical values for AlN(0001) on Si(001) ----------
a_sub, a_film = 0.384, 0.311              # nm, surface net constants
C11, C12, C13, C33 = 400., 140., 100., 390.   # GPa, film stiffness
alpha_sub, alpha_film, dT = 3.5e-6, 5.0e-6, 1000.   # 1/K, 1/K, K
thickness = 2.0                           # nm
nmax, tol, wide = 60, 0.02, 0.05
A = a_sub * I2
B = a_film * np.array([[1, 0.5], [0, math.sqrt(3) / 2]])
areaA, areaB = np.linalg.det(A), np.linalg.det(B)
PA, QB = symmetries(A), symmetries(B)
assert len(PA) == 8 and len(QB) == 12
rng = np.random.default_rng(4)

# ---------- sublattices against brute subgroup enumeration ----------


def span(u, v, n):
    return frozenset(((i * u[0] + j * v[0]) % n, (i * u[1] + j * v[1]) % n)
                     for i in range(n) for j in range(n))


for n in (4, 6):
    cells = list(product(range(n), repeat=2))
    brute = {s for s in (span(u, v, n) for u in cells for v in cells)
             if len(s) == n}
    ours = [span(H[:, 0].tolist(), H[:, 1].tolist(), n) for H in sublattices(n)]
    assert len(ours) == len(set(ours)) and set(ours) == brute
    assert len(ours) == sum(d for d in range(1, n + 1) if n % d == 0)

# ---------- reduction against a search for the two shortest vectors ----------
coef = np.array(list(product(range(-14, 15), repeat=2)))
for H in sublattices(12):
    v = coef @ (B @ H).T
    L = (v ** 2).sum(axis=1)
    v, L = v[L > 1e-9], L[L > 1e-9]
    first = np.argmin(L)
    cross = np.abs(v[:, 0] * v[first, 1] - v[:, 1] * v[first, 0])
    second = L[cross > 1e-6].min()
    red = ((B @ reduce_basis(H, B)) ** 2).sum(axis=0)
    assert np.allclose(red, [L[first], second], atol=1e-10)

# ---------- whole search against a box search with singular values ----------
n_small, tol_small = 8, 0.12
found = set()
seen_labels = set()
for M, N in search(A, B, n_small, tol_small):
    if repeat_index(M, N) == 1:
        lab = label(M, N, PA, QB)
        if lab not in seen_labels:
            seen_labels.add(lab)
            new = {(lab[0], tuple(t)) for t in
                   orbit(scaled_map(M, N), PA, QB).reshape(-1, 4).tolist()}
            assert not (new & found)
            found |= new
box = np.array(list(product(range(-7, 8), repeat=4))).reshape(-1, 2, 2)
boxed = set()
for n in range(1, n_small + 1):
    residues = np.array(list(product(range(n), repeat=2))).T
    for H in sublattices(n):
        F = a_sub * (box @ np.linalg.inv(B @ H))
        near = np.abs((F ** 2).sum(axis=(1, 2)) - 2) <= 2.001 * math.sqrt(2) * tol_small
        if not near.any():
            continue
        stretch = np.linalg.svd(F[near], compute_uv=False)
        good = np.sqrt((((stretch ** 2 - 1) / 2) ** 2).sum(axis=1)) <= tol_small
        for M in box[near][good]:
            K = M @ adjugate(H)
            if int(((K @ residues) % n == 0).all(axis=0).sum()) == n:
                boxed.add((n, tuple(K.reshape(-1).tolist())))
assert len(boxed) > 0 and boxed == found

# ---------- main search, classes, and invariants inside each class ----------
hits = search(A, B, nmax, wide)
primitive = [h for h in hits if repeat_index(*h) == 1]
classes = {}
for M, N in primitive:
    lab = label(M, N, PA, QB)
    F = mapping(A, M, B, N)
    info = (fro(green(F)), folded_twist(F))
    if lab in classes:
        assert np.allclose(info, classes[lab][2], atol=1e-6)
    else:
        classes[lab] = (M, N, info)
ranked = sorted(classes.values(), key=lambda c: (round(c[2][0], 10), idet(c[1])))
narrow = [c for c in ranked if c[2][0] <= tol]
assert len(narrow) > 0
hits_narrow = sum(fro(green(mapping(A, M, B, N))) <= tol for M, N in hits)
prim_narrow = sum(fro(green(mapping(A, M, B, N))) <= tol for M, N in primitive)
signatures = {(idet(c[1]), idet(c[0]), round(float(c[2][0]), 9)) for c in ranked}

# ---------- strain: rotation removed, lengths, polar angle, domains ----------
for M, N, info in ranked[:30]:
    F = mapping(A, M, B, N)
    t = rng.uniform(0, 2 * math.pi)
    R = np.array([[math.cos(t), -math.sin(t)], [math.sin(t), math.cos(t)]])
    assert np.allclose(green(mapping(R @ A, M, B, N)), green(F), atol=1e-12)
    assert abs(fro((R + R.T) / 2 - I2) - math.sqrt(2) * (1 - math.cos(t))) < 1e-12
    x = rng.normal(size=2)
    change = np.sum((A @ M @ x) ** 2) - np.sum((B @ N @ x) ** 2)
    assert abs(change - 2 * (B @ N @ x) @ green(F) @ (B @ N @ x)) < 1e-10
    turn = polar(F)[0]
    assert abs(folded_twist(turn) - info[1]) < 1e-6
    K = scaled_map(M, N)
    stabilizer = sum(bool(np.all((adjugate(K) @ P @ K) % idet(K) == 0)) for P in PA)
    assert domain_count(M, N, PA, QB) * stabilizer == len(PA)

# equal strain with different twist: two distinct classes
Mp, Np = np.array([[2, 1], [0, 1]]), np.array([[3, 1], [0, 2]])
Mplus = np.array([[2, -1], [1, 2]]) @ Mp
Mminus = np.array([[2, 1], [-1, 2]]) @ Mp
Fp, Fm = mapping(A, Mplus, B, Np), mapping(A, Mminus, B, Np)
assert np.allclose(green(Fp), green(Fm), atol=1e-12)
assert label(Mplus, Np, PA, QB) != label(Mminus, Np, PA, QB)

# ---------- plain comparison of one reduced basis of each supercell ----------
mmax = int(nmax * areaB / areaA * (1 + 2 * wide)) + 1
subs = [reduce_basis(H, A, True) for m in range(1, mmax + 1) for H in sublattices(m)]
sub_vec = np.array([A @ M for M in subs])
sub_m = np.array([abs(idet(M)) for M in subs])
plain = set()
for n in range(1, nmax + 1):
    idx = np.flatnonzero(np.abs(sub_m * areaA / (n * areaB) - 1) <= 2 * wide)
    if len(idx) == 0:
        continue
    for H in sublattices(n):
        N = reduce_basis(H, B, True)
        size = fro(green(sub_vec[idx] @ np.linalg.inv(B @ N)))
        for k in idx[size <= wide]:
            if repeat_index(subs[k], N) == 1:
                plain.add(label(subs[k], N, PA, QB))
assert plain <= set(classes) and len(plain) < len(classes)
plain_narrow = sum(classes[k][2][0] <= tol for k in plain)

# ---------- volume of allowed maps and expected number of matches ----------


def allowed_volume(eps):
    return 8 * math.sqrt(2) * math.pi ** 2 / 3 * eps ** 3


samples = rng.uniform(-1.1, 1.1, size=(2000000, 4))
f1, f2, f3, f4 = samples.T
e11, e22 = (f1 * f1 + f3 * f3 - 1) / 2, (f2 * f2 + f4 * f4 - 1) / 2
e12 = (f1 * f2 + f3 * f4) / 2
inside = (e11 ** 2 + e22 ** 2 + 2 * e12 ** 2 <= 0.01) & (f1 * f4 > f2 * f3)
volume_ratio = inside.mean() * 2.2 ** 4 / allowed_volume(0.1)
assert abs(volume_ratio - 1) < 0.08      # sampling scatter about 2 percent

sigma = [0] + [sum(d for d in range(1, n + 1) if n % d == 0)
               for n in range(1, nmax + 1)]
weight = [0] * (nmax + 1)
for n in range(1, nmax + 1):
    weight[n] = n * n * sigma[n] - sum(sigma[d] * weight[n // d]
                                       for d in range(2, n + 1) if n % d == 0)
expected = allowed_volume(wide) * (areaB / areaA) ** 2 * sum(weight)
# matches come in symmetry orbits, so the count scatters strongly
assert 0.6 < len(primitive) / expected < 1.6

# ---------- elastic energy of the film with a free top surface ----------
Q11, Q12 = C11 - C13 ** 2 / C33, C12 - C13 ** 2 / C33


def principal(c, A=A, B=B):
    return np.linalg.eigvalsh(green(mapping(A, c[0], B, c[1])))


def energy(c):
    e1, e2 = principal(c)
    return 0.5 * Q11 * (e1 ** 2 + e2 ** 2) + Q12 * e1 * e2     # GPa


for c in ranked[:5]:
    E = green(mapping(A, c[0], B, c[1])) * 100     # scaled up for the minimizer

    def full(z):
        return (0.5 * C11 * (E[0, 0] ** 2 + E[1, 1] ** 2) + C12 * E[0, 0] * E[1, 1]
                + (C11 - C12) * E[0, 1] ** 2 + C13 * (E[0, 0] + E[1, 1]) * z
                + 0.5 * C33 * z * z)
    lowest = minimize_scalar(full).fun / 1e4
    assert abs(lowest - energy(c)) < 1e-6 * energy(c) + 1e-12

# ---------- thickness at which a model edge dislocation pays ----------
# Assumes a Burgers vector of length a_film along the peak stress. The best cell
# has no such film vector there, and shorter interface Burgers vectors would
# give smaller thicknesses, so this is not a general limit for coherent growth.
shear, nu = (C11 - C12) / 2, Q12 / Q11
prefactor = shear * a_film / (4 * math.pi * (1 - nu))          # GPa nm


def line_term(h):
    return prefactor * (math.log(h / a_film) + 1)


work = quad(lambda x: 0.5 * shear * a_film / (2 * math.pi * (1 - nu) * x),
            a_film / math.e, 5.0)[0]
assert abs(work - line_term(5.0)) < 1e-8


def peak_stress(c):
    e1, e2 = principal(c)
    return max(abs(Q11 * e1 + Q12 * e2), abs(Q11 * e2 + Q12 * e1))


def critical_thickness(c):
    s = peak_stress(c)
    start = prefactor / s
    assert start > a_film
    return brentq(lambda h: s * h - line_term(h), start, 1e7)


def best_for(A2, B2):
    return min(ranked, key=lambda c: fro(green(mapping(A2, c[0], B2, c[1]))))


def describe(c, A2=A, B2=B):
    F = mapping(A2, c[0], B2, c[1])
    return (f"n={idet(c[1])} m={idet(c[0])} |E|={100 * fro(green(F)):.3f} % "
            f"twist={folded_twist(F):.2f} deg")


best = ranked[0]
aligned = next(c for c in ranked if c[2][1] < 1e-5)
by_energy = sorted(narrow, key=energy)

print(f"net constants: Si(001) {a_sub} nm, AlN {a_film} nm")
print(f"cell areas: Si {areaA:.5f} nm2, AlN {areaB:.5f} nm2")
print(f"stiffness C11,C12,C13,C33: {C11:.0f},{C12:.0f},{C13:.0f},{C33:.0f} GPa")
print(f"plane-stress Q11,Q12: {Q11:.1f},{Q12:.1f} GPa")
print(f"caps: n <= {nmax}, |E| <= {100 * tol:.0f} % (wide {100 * wide:.0f} %)")
print(f"film sublattices searched: {sum(sigma)}")
print(f"box test n<={n_small}, |E|<={100 * tol_small:.0f} %: "
      f"{len(boxed)} maps, {len(seen_labels)} classes")
print(f"{100 * tol:.0f} %: pairs {hits_narrow}, primitive {prim_narrow}, "
      f"classes {len(narrow)}")
print(f"{100 * wide:.0f} %: pairs {len(hits)}, primitive {len(primitive)}, "
      f"classes {len(classes)}")
print(f"expected primitive pairs at {100 * wide:.0f} %: {expected:.0f}")
print(f"sampled/analytic allowed volume at 10 %: {volume_ratio:.3f}")
print(f"plain reduced-basis classes: {plain_narrow} of {len(narrow)} (narrow), "
      f"{len(plain)} of {len(classes)} (wide)")
print(f"distinct (n,m,|E|) among wide classes: {len(signatures)}")
print(f"equal-strain pair twists: {folded_twist(Fp):.2f}, {folded_twist(Fm):.2f} deg")
print("rank: n m area/nm2 |E|/% E1/% E2/% twist/deg domains w/(MJ/m3)")
for k, c in enumerate(narrow[:8], 1):
    e1, e2 = 100 * principal(c)
    print(f"{k}: {idet(c[1])} {idet(c[0])} {idet(c[0]) * areaA:.3f} "
          f"{100 * c[2][0]:.3f} {e1:.3f} {e2:.3f} {c[2][1]:.2f} "
          f"{domain_count(c[0], c[1], PA, QB)} {1000 * energy(c):.2f}")
print("strain ranks in energy order:",
      [next(i for i, d in enumerate(narrow, 1) if d is c) for c in by_energy[:8]])
print("area-strain front (n, m, |E|/%):")
record = math.inf
for c in sorted(ranked, key=lambda c: (idet(c[1]), c[2][0])):
    if c[2][0] < record - 1e-10:
        record = c[2][0]
        print(f"  {idet(c[1])} {idet(c[0])} {100 * record:.3f}")
for name, c in (("best", best), ("aligned", aligned)):
    SA, SB = A @ c[0], B @ c[1]
    la, lb = np.linalg.norm(SA, axis=0), np.linalg.norm(SB, axis=0)
    angA = math.degrees(math.acos(SA[:, 0] @ SA[:, 1] / la.prod()))
    angB = math.degrees(math.acos(SB[:, 0] @ SB[:, 1] / lb.prod()))
    F = mapping(A, c[0], B, c[1])
    print(f"{name}: M={c[0].tolist()} N={c[1].tolist()}")
    print(f"  Si vectors {la[0]:.4f}, {la[1]:.4f} nm, angle {angA:.3f} deg")
    print(f"  AlN vectors {lb[0]:.4f}, {lb[1]:.4f} nm, angle {angB:.3f} deg")
    print(f"  |sym F - 1| without turning back: {fro((F + F.T) / 2 - I2):.4f}")
    print(f"  peak stress {peak_stress(c):.2f} GPa, {thickness:.0f} nm energy "
          f"{1000 * energy(c) * thickness:.2f} mJ/m2")
    print(f"  edge line, assumed Burgers a_film along peak stress: pays above {critical_thickness(c):.1f} nm")
e_al = principal(aligned)
gap = np.abs(e_al - (np.sqrt(1 + 2 * e_al) - 1)).max()
print(f"aligned: strain rank (ties in list order) {next(i for i, c in enumerate(ranked, 1) if c is aligned)}"
      f", domains {domain_count(aligned[0], aligned[1], PA, QB)}, "
      f"Green-linear gap {100 * gap:.4f} %")
hotA, hotB = A * (1 + alpha_sub * dT), B * (1 + alpha_film * dT)
print(f"expansion Si {alpha_sub:.1e}, AlN {alpha_film:.1e} 1/K, heating {dT:.0f} K: "
      f"misfit shift {100 * (alpha_film - alpha_sub) * dT:.2f} %")
print("best when hot:", describe(best_for(hotA, hotB), hotA, hotB))
print("cold best, heated:", describe(best, hotA, hotB))
B_shift = B * (a_film + 0.001) / a_film
print("best for AlN +0.001 nm:", describe(best_for(A, B_shift), A, B_shift))
print("verified")
```

Output:

```
net constants: Si(001) 0.384 nm, AlN 0.311 nm
cell areas: Si 0.14746 nm2, AlN 0.08376 nm2
stiffness C11,C12,C13,C33: 400,140,100,390 GPa
plane-stress Q11,Q12: 374.4,114.4 GPa
caps: n <= 60, |E| <= 2 % (wide 5 %)
film sublattices searched: 3014
box test n<=8, |E|<=12 %: 96 maps, 3 classes
2 %: pairs 852, primitive 564, classes 30
5 %: pairs 11340, primitive 7416, classes 328
expected primitive pairs at 5 %: 6390
sampled/analytic allowed volume at 10 %: 0.978
plain reduced-basis classes: 30 of 30 (narrow), 318 of 328 (wide)
distinct (n,m,|E|) among wide classes: 233
equal-strain pair twists: 5.36, 12.23 deg
rank: n m area/nm2 |E|/% E1/% E2/% twist/deg domains w/(MJ/m3)
1: 14 8 1.180 0.847 -0.219 0.818 15.00 2 11.38
2: 47 27 3.981 0.876 0.312 0.818 15.00 2 17.28
3: 33 19 2.802 0.980 0.538 0.818 15.00 2 23.00
4: 51 29 4.276 1.081 -0.706 0.818 15.00 2 15.25
5: 51 29 4.276 1.081 -0.706 0.818 2.59 4 15.25
6: 52 30 4.424 1.105 0.743 0.818 15.00 2 29.83
7: 37 21 3.097 1.208 -0.889 0.818 15.00 2 19.01
8: 50 28 4.129 1.230 -1.214 -0.198 0.00 2 31.09
strain ranks in energy order: [1, 5, 4, 2, 7, 3, 10, 6]
area-strain front (n, m, |E|/%):
  5 3 4.952
  9 5 3.058
  14 8 0.847
best: M=[[1, -4], [1, 4]] N=[[2, 0], [-1, 7]]
  Si vectors 0.5431, 2.1722 nm, angle 90.000 deg
  AlN vectors 0.5387, 2.1770 nm, angle 90.000 deg
  |sym F - 1| without turning back: 1.0471
  peak stress 2.81 GPa, 2 nm energy 22.77 mJ/m2
  edge line, assumed Burgers a_film along peak stress: pays above 6.7 nm
aligned: M=[[0, 7], [-4, 0]] N=[[0, -10], [5, 5]]
  Si vectors 1.5360, 2.6880 nm, angle 90.000 deg
  AlN vectors 1.5550, 2.6933 nm, angle 90.000 deg
  |sym F - 1| without turning back: 2.6303
  peak stress 4.77 GPa, 2 nm energy 62.18 mJ/m2
  edge line, assumed Burgers a_film along peak stress: pays above 3.2 nm
aligned: strain rank (ties in list order) 8, domains 2, Green-linear gap 0.0075 %
expansion Si 3.5e-06, AlN 5.0e-06 1/K, heating 1000 K: misfit shift 0.15 %
best when hot: n=47 m=27 |E|=0.686 % twist=15.00 deg
cold best, heated: n=14 m=8 |E|=0.761 % twist=15.00 deg
best for AlN +0.001 nm: n=47 m=27 |E|=0.493 % twist=15.00 deg
verified
```
